# Quantum $e^4$ corrections and the negative exchange-correlation kinetic energy of hot jellium

## Conventions and the result

I take unpolarised, nonrelativistic electrons of mass $m$ and density $n$ in a rigid, uniform, neutralising background, in the thermodynamic limit. I use Gaussian units and set $k_B=1$, so that $T=1/\beta$ is an energy. The quantities $f_{xc}$ and $k_{xc}$ are the free energy and the kinetic energy per electron, each minus its value in the ideal Fermi gas at the same $n$ and $T$.

I define a thermal length, the Debye wave number and two pure numbers:

$$L=\frac{\hbar}{\sqrt{mT}},\qquad \kappa_D^2=\frac{4\pi ne^2}{T},\qquad \xi=\frac{e^2}{TL},\qquad \eta=nL^3 .$$

They satisfy $(\kappa_DL)^2=4\pi\xi\eta$. With the Bohr radius $a_0$, the density parameter is fixed by $4\pi n(r_sa_0)^3/3=1$. The reduced temperature is $\theta=T/E_F$, with $E_F=\frac12(3\pi^2n)^{2/3}\hbar^2/m$. At fixed $r_s$ I have $\xi\propto\theta^{-1/2}$ and $\eta\propto\theta^{-3/2}$.

I assume $\xi\ll1$ and $\eta\ll1$, and I keep the terms of $f_{xc}$ through first order in $n$ and through order $e^4$. I want to show that

$$f_{xc}=-\frac{T\kappa_D^3}{12\pi n}\left[1-\frac{3\sqrt\pi}{16}\kappa_DL\right]-\frac\pi2ne^2L^2+\frac{\pi^{3/2}\ln2}{4}\,\frac{ne^4L}{T},\tag{1}$$

$$k_{xc}=-\frac\pi2ne^2L^2\left[1-\frac{\sqrt\pi\,(1+\ln2)}{4}\,\xi\right].\tag{2}$$

In order of appearance, I call the four terms of (1) the Debye term $f_D$, the diffraction term $f_d$, the first-order exchange term $f_x$ and the second-order exchange term $f_{2x}$. Inserting $\kappa_D^2$ gives the first two the equivalent forms

$$f_D=-\frac{e^2\kappa_D}{3},\qquad f_d=\frac{\pi^{3/2}}{4}\,\frac{ne^4L}{T}.$$

Both routes use two elementary integrals, the first for $a>0$:

$$\int_0^\infty\frac{1-e^{-ax^2}}{x^2}\,dx=\sqrt{\pi a},\qquad \int_0^1\sqrt{s(1-s)}\,ds=\frac\pi8 .\tag{3}$$

## Route A: Matsubara perturbation theory in momentum space

### Selecting the diagrams

I expand the grand potential $\Omega$ in a volume $V$ in powers of $v(q)=4\pi e^2/q^2$. The background removes the component $q=0$, and with it the Hartree diagrams. I write $\int_k$ for $\int d^3k/(2\pi)^3$ and $\epsilon_k=\hbar^2k^2/2m$. To lowest order in the fugacity $z$, the occupation numbers are

$$n_k=z\,e^{-k^2L^2/2},\qquad z=\tfrac12(2\pi)^{3/2}nL^3,$$

so that $\int_kn_k=n/2$ for each spin.

At first order there is the exchange diagram, of order $z^2e^2$. At second order there are three diagrams. The direct ring and the second-order exchange diagram are of order $z^2e^4$. The diagram with two Fock self-energy insertions on one line contains three occupation factors, so it is of order $z^3e^4$ and I drop it. The direct ring diverges at small $q$ as $\int dq/q^2$, and I cure this by summing the rings of all orders.

To pass to fixed electron number $N$, I expand the Legendre transform about the chemical potential $\mu_0$ of the ideal gas:

$$\delta F=\delta\Omega(\mu_0)+\frac{(\partial_\mu\delta\Omega)^2}{2\,\partial_\mu N}+\dots$$

The leading parts of $\delta\Omega$, found below, go as $z^{3/2}e^3$ and $z^2e^2$, while $\partial_\mu N\propto z$. The second term therefore contributes the orders $ne^6$, $n^{3/2}e^5$ and $n^2e^4$ per electron. All three lie beyond my truncation, so I may use $f_{xc}=\delta\Omega(\mu_0)/nV$.

### The rings

Let the imaginary time be $s\beta$, with $0\le s\le1$, and let $x=qL$. To lowest order in $z$ the Pauli factor is 1, and completing the square gives the density correlation function of the ideal gas:

$$2\int_kn_k\,e^{-s\beta(\epsilon_{\mathbf k+\mathbf q}-\epsilon_k)}=n\,e^{-x^2s(1-s)/2}.$$

At the Matsubara energy $2\pi\nu T$, with integer $\nu$, the polarisation is then $\Pi_\nu=\beta n\,g_\nu(x)$, where

$$g_\nu(x)=\int_0^1ds\,\cos(2\pi\nu s)\,e^{-x^2s(1-s)/2}.$$

My sign convention makes the dielectric function $1+v\Pi_\nu$, and the spectral representation gives $g_\nu\ge0$. With $y=\kappa_DL$ I have $v\Pi_\nu=y^2g_\nu/x^2$. The ring sum is $\Omega_{\rm ring}/V=(T/2)\sum_\nu\int_qG(v\Pi_\nu)$ with $G(u)=\ln(1+u)-u$, so

$$f_{\rm ring}=\frac{T}{4\pi^2nL^3}\int_0^\infty dx\,x^2\sum_\nu G\!\left(\frac{y^2g_\nu}{x^2}\right).\tag{4}$$

I first replace $g_\nu$ by its value at $x=0$, which is $\delta_{\nu0}$. The substitution $x=yp$ gives

$$\frac{T\kappa_D^3}{4\pi^2n}\int_0^\infty\left[p^2\ln(1+p^{-2})-1\right]dp=-\frac{T\kappa_D^3}{12\pi n}=f_D .$$

Here the antiderivative is $\frac13[p^3\ln(1+p^{-2})-p-2\arctan p]$, which runs from $0$ to $-\pi/3$.

For the remainder $f_{\rm ring}-f_D$ I need Parseval's theorem:

$$\sum_\nu g_\nu^2=\int_0^1ds\,e^{-x^2s(1-s)}\le1 .$$

Since $|G'(u)|\le u$ for $u\ge0$, the subtracted $\nu=0$ term is bounded in magnitude by $y^4(1-g_0^2)/2x^4$. By Parseval's theorem the sum over $\nu\ne0$ obeys the same bound. The factor $1-g_0^2$ is $O(x^2)$ at small $x$ and at most 1 at large $x$, so the bound is integrable with the weight $x^2$. Dominated convergence then lets me replace $G(u)$ by $-u^2/2$ in the remainder as $y\to0$:

$$f_{\rm ring}-f_D\simeq\frac{T\kappa_D^4L}{8\pi^2n}\int_0^1ds\int_0^\infty dx\,\frac{1-e^{-x^2s(1-s)}}{x^2}.$$

By (3) the double integral is $\pi^{3/2}/8$. The remainder is thus $(\pi^{3/2}/4)\,ne^4L/T=f_d$, and the rings give the first term of (1) with its bracket.

### First-order exchange

The spin sum cancels the symmetry factor $1/2$, leaving

$$\frac{\Omega_x}{V}=-\int_k\int_pv(|\mathbf k-\mathbf p|)\,n_kn_p=-\frac{n^2}{4}\left\langle\frac{4\pi e^2}{|\mathbf k-\mathbf p|^2}\right\rangle .$$

The average is over two independent Maxwell distributions, so each Cartesian component of $\mathbf k-\mathbf p$ is Gaussian with variance $2/L^2$. For an isotropic Gaussian vector in three dimensions, the mean inverse square length equals the inverse of that variance, here $L^2/2$. Dividing by $n$, I get

$$f_x=-\frac\pi2ne^2L^2 .$$

### Second-order exchange

At order $z^2$ this diagram involves one pair of electrons. For a pair with unperturbed energies $E_i$ and interaction $U$, the second-order term of the partition function is

$$\frac{\beta^2}{2}\int_0^1ds\sum_{ij}|U_{ij}|^2\,e^{-\beta[(1-s)E_i+sE_j]},$$

and it enters $\Omega$ multiplied by $-Tz^2$. I consider the scattering $(\mathbf k,\mathbf p)\to(\mathbf k+\mathbf q,\mathbf p-\mathbf q)$, with pair energies $E$ before and $E'$ after, and set $\mathbf q'=\mathbf k-\mathbf p+\mathbf q$. Antisymmetrising and summing over spins gives the weight $\frac12[4v(q)^2-2v(q)v(q')]$. The first part is the ring already counted. The second part gives

$$\frac{\Omega_{2x}}{V}=\frac{\beta z^2}{2}\int_k\int_p\int_qv(q)\,v(q')\int_0^1ds\,e^{-\beta[(1-s)E+sE']}.$$

I change variables to $\mathbf K=\mathbf k+\mathbf p$, $\mathbf q'$ and $t$, where $s=(1+t)/2$. Then $d^3k\,d^3p=d^3K\,d^3q'/8$, and

$$\beta[(1-s)E+sE']=\frac{L^2}{4}\left(K^2+q^2+q'^2+2t\,\mathbf q\cdot\mathbf q'\right).$$

The integral over $\mathbf K$ is $\int_Ke^{-K^2L^2/4}=1/(\pi^{3/2}L^3)$, and $z^2=2\pi^3n^2L^6$. What remains is even in $t$, so

$$f_{2x}=\frac{ne^4L^3}{32\pi^{5/2}T}\int_0^1J(t)\,dt,\qquad J(t)=\int\frac{d^3q\,d^3q'}{q^2q'^2}\,e^{-L^2(q^2+q'^2+2t\,\mathbf q\cdot\mathbf q')/4}.$$

The Coulomb denominators cancel the radial measures, and the angles give $8\pi^2\int_{-1}^1dc$, where $c$ is the cosine between $\mathbf q$ and $\mathbf q'$. I scale both lengths by $2/L$ and use the following quadrant integral, obtained in plane polar coordinates for $|a|<1$:

$$\int_0^\infty\!\!\int_0^\infty du\,du'\,e^{-(u^2+u'^2+2auu')}=\int_0^{\pi/2}\frac{d\varphi}{2(1+a\sin2\varphi)}=\frac{\arccos a}{2\sqrt{1-a^2}} .$$

In $\arccos(tc)=\pi/2-\arcsin(tc)$ the second part is odd in $c$ and integrates to zero. Hence

$$J(t)=\frac{32\pi^2}{L^2}\int_{-1}^1\frac{\arccos(tc)\,dc}{2\sqrt{1-t^2c^2}}=\frac{16\pi^3}{L^2}\,\frac{\arcsin t}{t}.$$

Setting $t=\sin\varphi$ and integrating by parts, I find

$$\int_0^1\frac{\arcsin t}{t}\,dt=-\int_0^{\pi/2}\ln\sin\varphi\,d\varphi=\frac\pi2\ln2 .$$

This gives $f_{2x}=(\pi^{3/2}\ln2/4)\,ne^4L/T$ and completes (1).

### Kinetic energy from the mass derivative

The mass enters the Hamiltonian through the factor $1/m$ of the kinetic operator. By the Hellmann–Feynman theorem for the free energy, the mean kinetic energy is $-m\,\partial F/\partial m$ at fixed $N$, $V$, $T$ and $e^2$. This holds for the ideal gas too, and $L\propto m^{-1/2}$, so

$$k_{xc}=-m\frac{\partial f_{xc}}{\partial m}=\frac L2\frac{\partial f_{xc}}{\partial L}.\tag{5}$$

The Debye term does not contain $L$ and carries no kinetic energy. The term $f_x$ is quadratic in $L$, and the two $e^4$ terms are linear in $L$. Therefore $k_{xc}=f_x+\frac12(f_d+f_{2x})$, which is (2).

## Route B: cluster expansion with Brownian paths and Coulomb waves

### Splitting the free energy

I now work at fixed density and treat the quantum effects as a correction to the classical plasma. As a regulator I replace $1/r$ by $\phi(r)=e^{-\alpha r}/r$ for all charges, the background included.

The second virial coefficient $B$ contributes $TnB$ to the free energy per electron. In terms of the one- and two-electron partition functions it is $B=-V(Z_2-Z_1^2/2)/Z_1^2$, with $Z_1=2\,(2\pi L^2)^{-3/2}\,V$. Separating the centre of mass, I have

$$Z_2=\frac{V}{2(\pi L^2)^{3/2}}\,{\rm Tr}\left[(4-2P)\,e^{-\beta h}\right],\qquad h=-\frac{\hbar^2}{m}\nabla^2+e^2\phi(r).$$

Here $h$ governs the relative motion and $P$ is the inversion $\mathbf r\to-\mathbf r$. The numerical factors inside the bracket are the spin traces of the identity and of the transposition. Thus $B=B_d+B_x$, with

$$B_d=-\frac12\int d^3r\,[W(r)-1],\qquad W(r)=(4\pi L^2)^{3/2}\langle\mathbf r|e^{-\beta h}|\mathbf r\rangle,$$

$$B_x=2\pi^{3/2}L^3X,\qquad X={\rm Tr}\,Pe^{-\beta h}.$$

The free kernel is $(4\pi L^2)^{-3/2}e^{-|\mathbf r-\mathbf r'|^2/4L^2}$. Setting $\mathbf r'=-\mathbf r$ and integrating gives the ideal-gas value $X_0=1/8$, which I must subtract. The background term and the classical value $W_{cl}=e^{-\beta e^2\phi}$ belong to the classical excess free energy $f_{cl}$. With $\Delta B_d=-\frac12\int d^3r\,(W-W_{cl})$, my starting point is

$$f_{xc}=f_{cl}+Tn\,\Delta B_d+2\pi^{3/2}nTL^3\,(X-X_0),\tag{6}$$

in which I let $\alpha\to0$.

### The classical part

I fix one electron at the origin and call $\psi(r)$ the mean potential energy of another. Poisson's equation is $\nabla^2\psi=-4\pi e^2[\delta(\mathbf r)+\delta n]$, and the linearised Boltzmann law is $\delta n=-n\psi/T$. Together they give $\psi=e^2e^{-\kappa_Dr}/r$.

The screening cloud contributes $\psi-e^2/r\to-e^2\kappa_D$ at the origin. Counting each pair once, I obtain the interaction energy $-e^2\kappa_D/2$ per electron. Under $e^2\to\lambda e^2$ it scales as $\lambda^{3/2}$, so the charging integral gives

$$f_{cl}\simeq-\frac{e^2\kappa_D}{2}\int_0^1\frac{d\lambda}{\lambda}\,\lambda^{3/2}=-\frac{e^2\kappa_D}{3}=f_D .$$

By dimensional analysis, $f_{cl}/T$ is a function of the single number $\beta e^2\kappa_D\propto e^3n^{1/2}$. A classical term linear in $n$ therefore carries $e^6$ and lies beyond my truncation.

### Diffraction from the size of the paths

The Feynman–Kac formula writes $W$ as an average over closed paths:

$$W(r)=\left\langle\exp\left[-\beta e^2\int_0^1ds\,\phi(|\mathbf r+\mathbf b(s)|)\right]\right\rangle .$$

Here $\mathbf b(s)$ is a Brownian bridge with $\mathbf b(0)=\mathbf b(1)=0$. The free kernel fixes its statistics: each Cartesian component of $\mathbf d=\mathbf b(s)-\mathbf b(s')$ is Gaussian with variance $2L^2t(1-t)$, where now $t=|s-s'|$. Setting $\mathbf b=0$ recovers $W_{cl}$.

At order $e^2$, the integral $\int d^3r\,\phi(|\mathbf r+\mathbf b|)=4\pi/\alpha^2$ does not depend on $\mathbf b$, so it cancels in $\Delta B_d$.

At order $e^4$ I need the overlap of two potentials whose centres are a distance $d$ apart. I use prolate spheroidal coordinates, with distances $r_1$, $r_2$ from the centres and $u=(r_1+r_2)/d$. After integration over the other two coordinates, $d^3r/(r_1r_2)$ becomes $2\pi d\,du$, and

$$\int d^3r\,\phi(r_1)\,\phi(r_2)=2\pi d\int_1^\infty e^{-\alpha du}\,du=\frac{2\pi}{\alpha}e^{-\alpha d}.$$

The classical term is the same expression at $d=0$. The difference tends to $-2\pi d$ as $\alpha\to0$, so the regulator drops out. Including the factor $\frac12(\beta e^2)^2$ from the exponential and the factor $-\frac12$ in $\Delta B_d$, I have

$$\Delta B_d=\frac\pi2(\beta e^2)^2\int_0^1ds\int_0^1ds'\,\langle d\rangle .$$

An isotropic Gaussian vector with variance $\sigma^2$ per component has mean length $\sigma\sqrt{8/\pi}$, so $\langle d\rangle=4L\sqrt{t(1-t)/\pi}$. The double integral gives $t$ the weight $2(1-t)$, which I may replace by 1 because $\langle d\rangle$ is symmetric under $t\to1-t$. By (3), the mean distance between two points of a path is then $\sqrt\pi L/2$. Hence

$$Tn\,\Delta B_d=\frac{\pi^{3/2}}{4}\,\frac{ne^4L}{T}=f_d .$$

### Exchange from the phase shifts

The potential is repulsive, so it has no bound states and its phase shifts $\delta_l(k)$ vanish at $k=0$. A partial wave has parity $(-1)^l$ and Boltzmann factor $e^{-k^2L^2}$. The Beth–Uhlenbeck formula, integrated once by parts, gives

$$X-X_0=\frac{2L^2}{\pi}\int_0^\infty dk\,k\,e^{-k^2L^2}A,\qquad A=\sum_{l=0}^\infty(-1)^l(2l+1)\,\delta_l .\tag{7}$$

As $\alpha\to0$ at fixed $k$ and $l$, the phase shift approaches the Coulomb phase $\sigma_l$ plus a phase independent of $l$, where

$$\sigma_l=\arg\Gamma(l+1+i\gamma),\qquad \gamma=\frac{me^2}{2\hbar^2k}=\frac{\xi}{2kL}.$$

I take this limit inside (7) and interpret the sum over $l$ in Abel's sense: I insert $\rho^l$ and let $\rho\to1$ from below. The common phase drops out, because $\sum_l(-\rho)^l(2l+1)=(1-\rho)/(1+\rho)^2\to0$.

Next I split $2l+1=l+(l+1)$ and pair neighbouring terms. The recurrence of the gamma function gives $\sigma_j-\sigma_{j-1}=\arctan(\gamma/j)$, so

$$A=\sum_{j=1}^\infty(-1)^j\,j\arctan\frac\gamma j .$$

I differentiate with respect to $\gamma$ and use the Abel sum $\sum_{j\ge1}(-1)^j=-\frac12$. The partial-fraction series of $1/\sinh$ then gives

$$\frac{dA}{d\gamma}=-\frac12-\gamma^2\sum_{j=1}^\infty\frac{(-1)^j}{j^2+\gamma^2}=-\frac{w(\gamma)}{2},\qquad w(\gamma)=\frac{\pi\gamma}{\sinh\pi\gamma}.\tag{8}$$

Since $A$ vanishes at $\gamma=0$, it equals $-\frac12\int_0^\gamma w$. I insert this in (7) and reverse the order of integration. At a given argument $\gamma$ of $w$, the wave number runs from $0$ to $\xi/(2\gamma L)$, and I obtain

$$X-X_0=-\frac1{2\pi}\int_0^\infty d\gamma\,w(\gamma)\left[1-e^{-\xi^2/4\gamma^2}\right].\tag{9}$$

Because $\int_0^\infty w\,d\gamma=\pi/4$, this tends to $-1/8$ as $\xi\to\infty$. Infinitely strong repulsion thus makes the exchange trace $X$ vanish.

For small $\xi$ I write $w=1-(1-w)$. The part with 1 follows from (3) with $x=1/\gamma$, and it contributes $-\xi/(4\sqrt\pi)$. In the other part $(1-w)/\gamma^2$ is integrable, so dominated convergence lets me replace the bracket by $\xi^2/4\gamma^2$. The series in (8) gives

$$\int_0^\infty\frac{1-w}{\gamma^2}\,d\gamma=2\sum_{j=1}^\infty(-1)^{j+1}\frac{\pi}{2j}=\pi\ln2 .$$

Therefore

$$X-X_0=-\frac{\xi}{4\sqrt\pi}+\frac{\ln2}{8}\,\xi^2+o(\xi^2).$$

Multiplication by $2\pi^{3/2}nTL^3$ turns these two terms into $-(\pi/2)ne^2L^2=f_x$ and $(\pi^{3/2}\ln2/4)\,ne^4L/T=f_{2x}$. With the classical and diffraction parts, (6) reproduces (1).

### Kinetic energy from the energy balance

The excess internal energy per electron is $f_{xc}-T\,\partial f_{xc}/\partial T$, and the interaction energy is $e^2\,\partial f_{xc}/\partial e^2$, both at fixed $n$. Their difference is $k_{xc}$. A term of $f_{xc}$ proportional to $(e^2)^aT^{-\zeta}$ therefore enters $k_{xc}$ with the factor $1+\zeta-a$:

| Term | $(e^2)^aT^{-\zeta}$ | $1+\zeta-a$ |
|---|---|---|
| $f_D$ | $(e^2)^{3/2}T^{-1/2}$ | 0 |
| $f_x$ | $e^2T^{-1}$ | 1 |
| $f_d$, $f_{2x}$ | $(e^2)^2T^{-3/2}$ | $\frac12$ |

The internal energy of the Debye term is all interaction energy. The other rows give $k_{xc}=f_x+\frac12(f_d+f_{2x})$, which is again (2).

## The sign, and the values at one state point

The bracket in (2) is positive for $\xi$ below $4/[\sqrt\pi(1+\ln2)]$ = 1.33, so $k_{xc}$ is negative in the assumed range $\xi\ll1$. With the hartree $E_h=e^2/a_0$, the limit $\theta\to\infty$ at fixed $r_s$ is

$$k_{xc}\simeq-\frac\pi2ne^2L^2=-\frac34\left(\frac{4}{9\pi}\right)^{2/3}\frac{E_h}{r_s\theta}<0 .$$

The coefficient of $-E_h/(r_s\theta)$ is 0.204. In this limit the Debye term, which falls as $\theta^{-1/2}$, leads the free energy, while first-order exchange, which falls as $\theta^{-1}$, leads the kinetic energy.

I evaluate the series at $r_s$ = 1 and $\theta$ = 4, where $T$ = 7.37 hartree and $L$ = 0.368 bohr. The expansion parameters are $\xi$ = 0.368, $\eta$ = 0.0119 and $\kappa_DL$ = 0.235.

| Term | Part of $f_{xc}$ (hartree) | Part of $k_{xc}$ (hartree) |
|---|---|---|
| Debye | -0.2127 | 0 |
| Diffraction | 0.0166 | 0.0083 |
| First-order exchange | -0.0509 | -0.0509 |
| Second-order exchange | 0.0115 | 0.0058 |
| Sum | -0.2355 | -0.0368 |

These are the values of the truncated expressions (1) and (2). The two $e^4$ terms cancel 27.6 percent of the leading kinetic term, and the sum stays negative.

Equation (9) contains all orders in $\xi$, so I can use it to measure the truncation of the pair-exchange part at this point. Its contribution to (6) is -0.0411 hartree, against -0.0394 hartree for $f_x+f_{2x}$. By (5), its kinetic energy is $\pi^{3/2}nTL^3[3(X-X_0)-\xi\,dX/d\xi]$. This equals -0.0452 hartree, against -0.0451 hartree for $f_x+\frac12f_{2x}$.

## What each route assumes

**Both routes.** I assume equal spin populations, a rigid background, $\eta\ll1$ and $\xi\ll1$. The last two conditions imply $\kappa_DL\ll1$. Since $\xi^2=E_h/T$, the condition on $\xi$ means $T\gg E_h$, and the limit $\hbar\to0$ at fixed $T$ lies outside the range of (1).

I also assume that the expansion is asymptotic and may be differentiated term by term. I take the omitted part of $f_{xc}/T$ to consist of terms $\xi^a\eta^{a'}$, possibly multiplied by powers of logarithms, with either $a'=1$ and $a>2$, or $a'\ge3/2$ and $a\ge1$. At fixed $r_s$ such a term scales as $\theta^{-(a+3a')/2}$ with $a+3a'>5$. The four retained terms have $a+3a'\le5$, so under this premise they dominate the omitted ones as $\theta\to\infty$.

**Route A.** I assume that perturbation theory in $e^2$ holds once the rings are summed, and that the other diagrams of third and higher order belong to the omitted part. I use Maxwell occupation numbers and leave the interaction lines of the two exchange diagrams unscreened. The terms $f_D$ and $f_d$ both come from the single expression (4), so this route needs no regulator and no separate treatment of the classical plasma. It obtains the exchange terms one order at a time.

**Route B.** I assume that the classical plasma is described at leading order by the linearised Poisson–Boltzmann equation. I assume that the quantum correction at first order in $n$ is a two-body quantity, for which the regulator may be removed after the density expansion. For the direct part I expand the path average in $e^2$. For the exchange part I assume that the limit $\alpha\to0$ may be taken inside (7), with the partial waves summed in Abel's sense. The exchange trace then follows without an expansion in $e^2$, and I use $\xi\ll1$ in it at the last step, when I expand (9).

Route A uses neither the regulator nor the Abel sum, so its agreement with Route B confirms those two prescriptions through order $ne^4$.